# Why relaxed GaAs(110) surfaces can have nearly flat bands

## Result

A cleaved GaAs(110) surface can have nearly flat bands because its outermost atoms move. Arsenic rises and gallium sinks. The filled arsenic dangling-bond band then drops below the valence edge, and the empty gallium band rises above the conduction edge. No intrinsic state remains deep in the gap to hold the Fermi level there.

In a 21-layer slab of the tight-binding model used here, the states nearest the gap lie as follows, with the bulk valence edge at zero and the conduction edge at 1.550 eV:

| Surface | Top filled (eV) | Lowest empty (eV) |
|---|---|---|
| Unrelaxed | 0.260 | 1.285 |
| Relaxed | −0.013 | 1.577 |

The filled levels depend slightly on slab thickness and on the wave-vector grid: with 51 layers instead of 21, and a finer grid, they are about 0.250 and −0.002 eV. The relaxed one is a bulk state lowered by the finite slab, not the arsenic surface band, which lies deeper. The relaxed empty level is the bottom of the gallium surface band, 1.578 eV in thicker slabs. It is the lowest empty state only because the 21-layer slab lifts the bulk conduction state to 1.638 eV; that state falls to 1.572 eV at 51 layers and 1.557 eV at 101, on its way to 1.550 eV.

For $10^{17}$ donors per cm³ at 300 K, and a uniform density of surface states, the intrinsic band bending falls from 0.35 eV to 0.08 eV. With the calculated dispersion of the surface bands, the values are about 0.33 and 0.05 eV. In this model the bending does not vanish, because the relaxed empty band starts 0.027 eV above the conduction edge, close enough to hold some thermal electrons. This small margin depends on the parameter set, whose L valley lies too low; with the valley raised to its real height the remainder almost disappears (see "The real surface"). Flat bands also require that charged steps, defects and adsorbates be rare.

## Which dangling bond is filled

In bulk GaAs each atom has four bonds, and each bond holds two electrons. Arsenic brings five valence electrons, or 5/4 per bond; gallium brings three, or 3/4 per bond. A (110) surface cell contains one atom of each kind, each with one broken bond. The two dangling orbitals therefore share

$$\frac54+\frac34=2$$

electrons. Both go into the lower orbital, that of arsenic, and the gallium orbital stays empty. The surface is thus neutral with one filled and one empty band.

Neutrality alone does not give flat bands. If the empty band lies in the gap, n-type material fills a little of it, and the bands bend up. If the filled band lies in the gap, p-type material takes electrons from it, and the bands bend down. The unrelaxed surface has both faults.

## How the atoms move

Take $x$ along [001], $y$ along the surface chain $[1\bar10]$, and $z$ along the outward normal. Lengths are in units of $a/4$, where $a$ is the lattice constant, so a bond has length $\sqrt3$. Assume that only the outermost layer moves and that all bonds keep their length.

Put the unrelaxed arsenic atom at the origin. Its chain bonds point to gallium at $(-1,\pm\sqrt2,0)$. Tilting the chain by $\omega$, with $c=\cos\omega$ and $s=\sin\omega$, turns these bonds into $(-c,\pm\sqrt2,-s)$. If arsenic moves to $(X,0,Z)$, gallium has height $Z-s$.

Each atom also has a back bond to a fixed second-layer atom. The two length conditions are

$$(X-1)^2+(Z+\sqrt2)^2=3,$$
$$(X-c+2)^2+(Z-s+\sqrt2)^2=3.$$

In the $xz$ plane, arsenic is therefore at distance $\sqrt3$ from both $P=(1,-\sqrt2)$ and $Q=(c-2,\,s-\sqrt2)$. The separation of these points obeys

$$D^2=(3-c)^2+s^2=10-6c.$$

Arsenic lies above their midpoint, at distance $h=\sqrt{3-D^2/4}$ along the unit normal $(s,3-c)/D$. Hence

$$X=\frac{c-1}{2}+\frac{hs}{D},\qquad Z=-\sqrt2+\frac s2+\frac{h(3-c)}{D}.$$

For small tilt, $D\to2$ and $h\to\sqrt2$, so $X\simeq\omega/\sqrt2$ and $Z\simeq\omega/2$. Gallium moves by $\omega/2-\omega=-\omega/2$. To first order arsenic rises as much as gallium sinks. At any tilt their height difference is $(a/4)\sin\omega$.

The model prefers a tilt of 24.7°. With the model input $a=0.5653$ nm, the height difference is $0.1413\times0.418=0.059$ nm. Arsenic rises by 0.019 nm and gallium sinks by 0.040 nm; the two are unequal because the tilt is no longer small.

## Why the levels separate

An atomic s level lies below the p level. A dangling orbital therefore falls when it gains s character and rises when it loses it. The bond angles set this character.

Write the hybrid along bond direction $\mathbf u_i$ as

$$h_i=\sin\phi_i\,|s\rangle+\cos\phi_i\,|p_{\mathbf u_i}\rangle .$$

Two hybrids on one atom are orthogonal if

$$\sin\phi_i\sin\phi_j+\cos\phi_i\cos\phi_j\,(\mathbf u_i\cdot\mathbf u_j)=0.$$

The angle between the two chain bonds does not change with tilt, since its cosine is $(c^2+s^2-2)/3=-1/3$. By mirror symmetry both chain hybrids have the same $\phi_1$, so $\tan^2\phi_1=1/3$ and each has s weight $\sin^2\phi_1=1/4$.

Let $\theta$ be the angle between a chain bond and the back bond. Orthogonality gives $\tan\phi_1\tan\phi_3=-\cos\theta$, hence $\tan\phi_3=-\sqrt3\cos\theta$. The back hybrid has s weight

$$\sin^2\phi_3=\frac{3\cos^2\theta}{1+3\cos^2\theta}.$$

The s weights of the four hybrids add to one. The dangling hybrid takes the rest:

$$f=1-\frac24-\frac{3\cos^2\theta}{1+3\cos^2\theta}
=\frac{1-3\cos^2\theta}{2(1+3\cos^2\theta)}.$$

Three cases show its meaning:

- For the tetrahedral angle, $\cos\theta=-1/3$ and $f=1/4$.
- For $\theta=90^\circ$, $f=1/2$. Arsenic approaches this case.
- For planar bonding, the back bond points opposite to the sum of the chain directions. That sum has length $\sqrt{2-2/3}=2/\sqrt3$, so $\cos\theta=-(1-1/3)/(2/\sqrt3)=-1/\sqrt3$ and $f=0$. Gallium approaches this case.

The small-tilt displacements give the direction of change. For arsenic,

$$\cos\theta=\frac{-c(1-X)+s(\sqrt2+Z)}3\simeq-\frac13+\frac{\omega}{\sqrt2}.$$

For gallium the same calculation gives $-1/3-\omega/\sqrt2$. Since $df/d(\cos^2\theta)=-3/(1+3\cos^2\theta)^2=-27/16$ at the tetrahedral angle, and $d(\cos^2\theta)/d\omega=\mp\sqrt2/3$,

$$\frac{df}{d\omega}=\pm\frac{9\sqrt2}{16},$$

with the upper signs for arsenic. One tilt therefore gives s character to the arsenic orbital and removes it from the gallium orbital.

The energy of an isolated dangling hybrid is

$$E_{\rm d}=fE_s+(1-f)E_p=E_p-f(E_p-E_s).$$

At the preferred tilt the arsenic angle is 91.1° and $f=0.499$; its hybrid energy falls from −1.30 to −3.64 eV. The gallium angle is 123.7° and $f=0.020$; its hybrid energy rises from 2.09 to 3.54 eV.

These are not surface-band energies. The atomic Hamiltonian, $E_p-(E_p-E_s)|s\rangle\langle s|$ within the s and p orbitals, couples the dangling hybrid to a bond hybrid of s weight $f_i$ with strength $(E_p-E_s)\sqrt{ff_i}$. Neighbouring atoms add further coupling. The local picture gives the direction of the shifts; their size needs the full surface calculation.

## What the surface bands do

The calculation uses a 21-layer slab with both faces relaxed, nearest-neighbour sp³s* tight binding, and the empirical GaAs parameters of Vogl, Hjalmarson and Dow. Spin-orbit coupling and charge self-consistency are omitted. The energies were sampled on a grid in the surface Brillouin zone.

| Tilt | Top filled (eV) | Lowest empty (eV) |
|---|---|---|
| −10° | 0.589 | 1.084 |
| 0° | 0.260 | 1.285 |
| 10° | 0.029 | 1.449 |
| 20° | −0.013 | 1.550 |
| 24.7° | −0.013 | 1.577 |

The negative tilt is the control: it raises gallium and lowers arsenic. The separation between filled and empty states then shrinks from 1.03 to 0.50 eV, as the hybrid argument requires. Distortion as such does not clear the gap; its sign matters.

Surface states can exist outside the fundamental gap. At the zone edge along the chain, the highest filled state falls from −0.35 to −1.25 eV. Bulk states of that wave vector reach up to −1.40 eV, so the relaxed state still lies in a local gap. Its weight on surface arsenic is 0.59. The lowest empty state there rises from 1.41 to 1.96 eV, just below bulk states that start at 2.03 eV.

These shifts, −0.90 and +0.56 eV, are smaller than the hybrid shifts of −2.34 and +1.45 eV. The relaxed empty state has a weight of 0.46 on surface gallium, counting all its orbitals, and should not be read as a pure dangling hybrid.

The lowest empty surface state of the relaxed slab, at 1.577 eV, is at the zone corner. Bulk empty states of that wave vector start at 1.690 eV. It is a surface state above the conduction minimum of the whole crystal, yet below the bulk states into which it could merge at its own wave vector. Those bulk states are the L valley, which projects onto the zone corner.

## Why the surface relaxes this way

The arsenic orbital holds two electrons and the gallium orbital none. Lowering the first gains energy, while raising the second costs nothing directly. Other filled states also respond, so the sum over all filled bands decides the tilt. A repulsion that depends on the lengths of nearest-neighbour bonds stays constant, because these lengths are fixed.

Within this model the preferred tilt gains 0.92 eV per surface cell. A tilt of −15° costs 1.30 eV. The relaxation that clears the gap is thus the one favoured by the electrons.

## From surface bands to band bending

Let $\varphi$ be the upward bending at the surface of n-type material, in energy units, and let $v=\varphi/kT$. With ionized donors of density $N_{\rm d}$ and nondegenerate electrons, the local bending obeys

$$\frac{d^2\varphi}{dz^2}=\frac{e^2N_{\rm d}}{\varepsilon}\left(1-e^{-\varphi/kT}\right).$$

Multiply by $d\varphi/dz$ and integrate from the neutral bulk, where both $\varphi$ and its slope vanish:

$$\frac12\left(\frac{d\varphi}{dz}\right)^2=\frac{e^2N_{\rm d}kT}{\varepsilon}\left(v-1+e^{-v}\right).$$

The field has magnitude $|d\varphi/dz|/e$. Gauss's law makes $\varepsilon$ times this field equal to $e$ times the number of depleted electrons per area:

$$N_{\rm dep}=\frac1e\sqrt{2\varepsilon N_{\rm d}kT\,(v-1+e^{-v})}.$$

These electrons sit in the surface band. Let it start at energy $E_{\rm b}$ with a uniform density of states $\mathcal D$. In the bulk the Fermi level lies $\zeta$ below the conduction edge $E_{\rm c}$, so at the surface the band starts above the Fermi level by

$$\Delta=E_{\rm b}-E_{\rm c}+\zeta+\varphi.$$

Integrating the Fermi function upward from the band bottom gives

$$n_{\rm s}=\mathcal D kT\ln\left(1+e^{-\Delta/kT}\right),$$

and neutrality requires $n_{\rm s}=N_{\rm dep}$. For $\Delta\gg kT$ the logarithm becomes $e^{-\Delta/kT}$, so

$$\varphi=E_{\rm c}-E_{\rm b}-\zeta+kT\ln\frac{\mathcal D kT}{N_{\rm dep}}.$$

There are $4.43\times10^{14}$ surface cells per cm². The unrelaxed empty band is 0.343 eV wide on the grid used (0.348 eV on a finer one, which changes the bending by less than 0.001 eV) and holds two electrons per cell, so $\mathcal D=2.58\times10^{15}$ per eV cm². For $10^{17}$ donors per cm³, $\zeta=0.036$ eV; $kT=0.0259$ eV.

**Unrelaxed surface.** The depletion charge is $6.77\times10^{11}$ electrons per cm², and the logarithm is 4.6. Therefore

$$\varphi=0.265-0.036+0.119=0.348\ \text{eV}.$$

This is 0.0015 electron per cell. So small a filling suffices because each electron leaves a donor charge spread over a deep layer.

**Relaxed surface.** Now $E_{\rm b}$ lies 0.027 eV above the conduction edge. With the same $\mathcal D$, neutrality gives $\varphi=0.079$ eV, or about $3kT$. The band has left the gap, but it still offers many states. The uniform $\mathcal D$ overstates how many lie near the band bottom. Counting the electrons with the calculated dispersion gives about 0.05 eV here, and about 0.33 eV for the unrelaxed surface. With a uniform density ten times smaller than $\mathcal D$, the relaxed bending would be 0.035 eV.

## When the remainder is small

For nondegenerate doping, $e^{-\zeta/kT}=N_{\rm d}/N_{\rm c}$, where $N_{\rm c}$ is the effective conduction-band density. Put this into the neutrality condition, with $\Delta\gg kT$, and collect the terms in $v$:

$$e^v\sqrt{v-1+e^{-v}}=
\frac{e\mathcal D kT}{N_{\rm c}\sqrt{2\varepsilon kT}}\,
\sqrt{N_{\rm d}}\;e^{-(E_{\rm b}-E_{\rm c})/kT}.$$

The left side increases with $v$. The bending therefore falls when the doping is reduced or when the surface band is higher. With the uniform $\mathcal D$ used above, the relaxed value at $10^{15}$ donors per cm³ is 0.034 eV, against 0.289 eV without relaxation. The share left is 12%, compared with 23% at $10^{17}$.

With the same $\mathcal D$, the equation also gives the height needed for a bending of $kT$; a smaller density of states would lower this height. At $10^{17}$ donors per cm³, reducing $v$ from 3.05 to 1 lowers the left side by a factor of about 18. The surface band must then rise by $kT\ln18\simeq0.075$ eV, to about 0.10 eV above the conduction edge. "Outside the gap" is thus a weaker condition than "flat bands".

## The real surface

The real surface has the same sense of tilt, with an angle of roughly 30° and a height difference of roughly 0.07 nm. The model's 24.7° and 0.059 nm are somewhat low. Good cleaves of both n-type and p-type GaAs can be close to flat band. The calculated remainder of 0.08 eV should not be taken as a measured property, because it depends on the assumed uniform density of states and on a margin of 0.027 eV that the model cannot guarantee.

The omitted surface charge redistribution could remove this margin. An adverse test shift, raising the surface arsenic levels by 0.5 eV and lowering those of gallium by 0.5 eV, brings the empty band down to 1.419 eV. The neutrality equation with the same $\mathcal D$ then gives about 0.22 eV of bending. This shift is a test of sensitivity, not a calculated charge transfer.

The margin can also be much larger. The band bottom lies just under the projected L valley, which these parameters place 0.14 eV above the conduction minimum, against roughly 0.29 eV in real GaAs. Scaling the s\*–p couplings by 0.914 raises the valley to 0.29 eV and leaves the gap unchanged. At the same tilt the empty surface band then starts at 1.746 eV, a margin of 0.20 eV, and the same $\mathcal D$ gives 0.002 eV of bending. This too is only a test of sensitivity, since it moves the X valley from 0.48 to 0.83 eV above the minimum. The unrelaxed band bottom lies at the same corner, and its response to this change was not calculated.

The model gap is also about 0.13 eV larger than the rough room-temperature gap, and spin-orbit coupling would raise the valence edge by roughly 0.11 eV. How the surface bands follow these changes was not calculated. Three further effects were estimated and are small here: degeneracy changes $\zeta$ by 0.002 eV, the unrelaxed surface field is 0.095 MV/cm against a rough breakdown field of 0.5 MV/cm, and the characteristic tunnelling energy is $0.24kT$.

## What to do about it

Real cleaves also depart from the perfect surface assumed here. If the surface band holds no electrons, then at $10^{17}$ donors per cm³ it takes $3.3\times10^{11}$ singly charged acceptor-like defects per cm² to produce 0.1 eV of upward bending. That is one defect in about 1,400 surface cells. Electrons in the surface band lower the number of defects needed. Three measures help:

- Choose areas with few steps, and measure before adsorbates collect. A metal contact or an oxide changes the surface bonding, so the flat-band argument for the clean surface does not carry over to it.
- Choose the doping with both limits in mind. At fixed bending, $N_{\rm dep}\propto\sqrt{N_{\rm d}}$. Going from $10^{17}$ to $10^{15}$ donors per cm³ reduces the intrinsic remainder, but makes the surface ten times more sensitive to charged defects.
- Compare n-type and p-type samples. Empty gap states bend the bands of the first, and filled gap states those of the second. A flat band on one type does not exclude the other kind of state.

The energies, geometry and charge densities are collected in the numerical output below.

## Values computed for the example and the checks

```
Bulk model: valence top 0.000 eV, gap 1.550 eV
Periodic slab against bulk, largest difference: 2.0e-14 eV
Preferred tilt: 24.7 deg; energy gain 0.916 eV per surface cell
Same gain with 15 instead of 11 layers: 0.916 eV
Energy cost of opposite tilt, -15 deg: 1.303 eV per cell
Lattice constant (rough): 0.5653 nm
As height change: +0.0188 nm
Ga height change: -0.0403 nm
As-Ga height difference: 0.0591 nm
As, tilt 0.0 deg: chain-back angle 109.5 deg, s-fraction 0.250, hybrid -1.30 eV
As, tilt 24.7 deg: chain-back angle 91.1 deg, s-fraction 0.499, hybrid -3.64 eV
Ga, tilt 0.0 deg: chain-back angle 109.5 deg, s-fraction 0.250, hybrid 2.09 eV
Ga, tilt 24.7 deg: chain-back angle 123.7 deg, s-fraction 0.020, hybrid 3.54 eV
Slab layers: 21; edges over the surface zone:
  tilt -10.0 deg: top filled 0.589 eV, lowest empty 1.084 eV
  tilt   0.0 deg: top filled 0.260 eV, lowest empty 1.285 eV
  tilt  10.0 deg: top filled 0.029 eV, lowest empty 1.449 eV
  tilt  20.0 deg: top filled -0.013 eV, lowest empty 1.550 eV
  tilt  24.7 deg: top filled -0.013 eV, lowest empty 1.577 eV
Ideal lowest empty, 15 layers: 1.283 eV
Zone edge along the chain (weights on surface atoms of both faces):
  tilt 0.0 deg: filled -0.346 eV, As weight 0.72; empty 1.406 eV, Ga weight 0.73
  tilt 24.7 deg: filled -1.250 eV, As weight 0.59; empty 1.961 eV, Ga weight 0.46
  bulk states there: filled up to -1.399 eV, empty from 2.030 eV
Relaxed: lowest empty state with Ga weight > 0.25: 1.577 eV
  at kx 1.0, ky 1.0 of zone edge; Ga weight 0.37
  bulk empty states there start at 1.690 eV
Adverse 0.5 eV surface shifts: filled -0.012, empty 1.419 eV
Inputs: T 300 K, eps_r 12.9, mass 0.067 m_e
kT: 0.0259 eV; surface cells: 4.425e+14 per cm2
Ideal empty-band width: 0.343 eV; states 2.58e+15 per eV cm2
Donors 1e+17 per cm3: Fermi level 0.0359 eV below conduction edge
  bending: ideal 0.348 eV, relaxed 0.0788 eV, share left 0.227
Donors 1e+15 per cm3: Fermi level 0.1571 eV below conduction edge
  bending: ideal 0.289 eV, relaxed 0.0339 eV, share left 0.117
Following lines: 1e+17 donors per cm3
Fermi depth without degeneracy: 0.0380 eV
Ideal surface charge: 6.77e+11 e/cm2, 0.00153 per cell
Relaxed bending with tenfold fewer surface states: 0.0350 eV
Bending if surface band began at conduction edge: 0.101 eV
Charged defects for 0.1 eV bending: 3.26e+11 per cm2, one per 1356 cells
Surface field, ideal: 0.095 MV/cm; rough breakdown 0.5 MV/cm
Tunnelling energy E00: 0.0063 eV, 0.24 kT
Model gap minus rough 300 K gap: 0.13 eV
Valence-top rise from spin-orbit, rough: 0.11 eV
```
